**Gaussian barriers and the equivalent single barrier**

The program tests that bits with Gaussian barriers of mean `mu` and standard deviation `sd` (in kT), flipping at the rate `f0*exp(-barrier)`, have the initial average flip rate of identical bits with barrier `mu - sd**2/2`. For `mu = 60` and `sd = 5`, direct integration and the formula both give 47.5. It asserts that the rate-weighted barriers have mean 35 and deviation 5, and it checks the effect of a lower cut, including a case where the uncut formula fails. It also asserts the short-time bound and the long-time bracket on the error, the reduction of the barrier by a read current, and the power law for the attempt frequency. After ten years the identical bits show 6.9 times the error of the mixed population. Random sampling gives a median array rate of 0.55 times the population average for 1 Mibit and 0.91 times for 1 Gibit. The remaining output sizes the effects of temperature, read current, screening and an error in the spread.

## Numerical verification

```python
# Result under test: bits with Gaussian barriers (mean mu, deviation sd, in kT)
# and flip rate f0*exp(-barrier) have the initial average flip rate of identical
# bits with barrier mu - sd^2/2.  For mu = 60, sd = 5 this is 47.5.
# Symbols: f0 attempt frequency, t time since writing, cut = lowest barrier kept,
# error = probability that a bit is in the wrong state (flips go both ways).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import dawsn, ndtr, ndtri

mu, sd, f0 = 60.0, 5.0, 1.0e9
T_room = 300.0
T_hot = const.zero_Celsius + 85.0
kT = const.k * T_room


def population_average(func, mean, dev, cut=0.0):
    """Average of func(barrier) over a Gaussian cut off below 'cut'."""
    b = np.linspace(cut, mean + 12 * dev, 40001)
    weight = np.exp(-0.5 * ((b - mean) / dev) ** 2)
    return simpson(func(b) * weight, x=b) / simpson(weight, x=b)


def boltzmann(b):
    return np.exp(-b)


def equivalent_barrier(mean, dev):
    return mean - dev ** 2 / 2


def cut_factor(mean, dev, cut):
    return ndtr((mean - dev ** 2 - cut) / dev) / ndtr((mean - cut) / dev)


# Main result, by direct integration over the population
avg = population_average(boltzmann, mu, sd)
b_eff = equivalent_barrier(mu, sd)
b_numeric = -np.log(avg)
assert abs(b_numeric - b_eff) < 1e-8
rate = f0 * np.exp(-b_eff)

# Which bits carry the average: moments of the rate-weighted distribution
w_mean = population_average(lambda b: b * np.exp(-b), mu, sd) / avg
w_var = population_average(lambda b: (b - w_mean) ** 2 * np.exp(-b), mu, sd) / avg
assert abs(w_mean - (mu - sd ** 2)) < 1e-6
assert abs(np.sqrt(w_var) - sd) < 1e-6

# Lower cut, including a case where the uncut formula fails badly
for mean, dev, cut in [(mu, sd, 40.0), (10.0, 4.0, 0.0)]:
    direct = population_average(boltzmann, mean, dev, cut)
    formula = np.exp(-equivalent_barrier(mean, dev)) * cut_factor(mean, dev, cut)
    assert abs(direct / formula - 1) < 1e-6
    assert direct < 0.5 * np.exp(-equivalent_barrier(mean, dev))
screen = cut_factor(mu, sd, 40.0)

# Two-state master equation
g, t_test = 0.7, 0.9
prob = expm(np.array([[-g, g], [g, -g]]) * t_test) @ np.array([1.0, 0.0])
assert abs(prob[1] - 0.5 * (1 - np.exp(-2 * g * t_test))) < 1e-12


def error_mixed(t):
    return population_average(
        lambda b: -0.5 * np.expm1(-2 * f0 * t * np.exp(-b)), mu, sd)


def error_identical(t):
    return -0.5 * np.expm1(-2 * rate * t)


def error_bound(t):
    L = np.log(2 * f0 * t)
    return (0.5 * ndtr((L - mu) / sd)
            + rate * t * ndtr((mu - sd ** 2 - L) / sd))


# Short-time bound and long-time bracket
loss_rate = f0 * np.exp(-mu + 1.5 * sd ** 2)
for t in [1e-3, 1e-1, 1.0]:
    ratio = error_mixed(t) / (rate * t)
    assert 1 - loss_rate * t - 1e-8 <= ratio <= 1 + 1e-8
ten_years = 10 * const.Julian_year
times = [("1 s", 1.0), ("1 h", const.hour), ("10 years", ten_years)]
for _, t in times:
    bracket = error_mixed(t) / error_bound(t)
    assert 1 - np.exp(-1) - 1e-8 <= bracket <= 1 + 1e-8
assert error_mixed(ten_years) < 0.5 * error_identical(ten_years)
t90 = np.exp(brentq(lambda s: rate * np.exp(s) / error_mixed(np.exp(s)) - 1.1,
                    0.0, np.log(ten_years)))

# Finite arrays: array average divided by the population average
rng = np.random.default_rng(12345)


def typical_array(n_bits, n_arrays=2000, n_tail=4000):
    """Median ratio; weak tail is sampled, the other bits enter by their mean."""
    p = n_tail / n_bits
    rest = ndtr(-(ndtri(p) + sd))
    out = []
    for _ in range(n_arrays):
        z = ndtri(p * (1.0 - rng.random(rng.binomial(n_bits, p))))
        out.append(np.exp(-sd * z - sd ** 2 / 2).sum() / n_bits + rest)
    return np.median(out)


mega, giga = 2 ** 20, 2 ** 30
med_mega, med_giga = typical_array(mega), typical_array(giga)
full = [np.exp(-sd * rng.standard_normal(mega) - sd ** 2 / 2).mean()
        for _ in range(100)]
med_full = np.median(full)
# 100 skewed samples fix the median only to several per cent
assert abs(med_full / med_mega - 1) < 0.3
assert med_mega < med_giga < 1.0

# Read current: axial spin torque in the Landau-Lifshitz-Gilbert equation
i_read, alpha = 0.1, 0.01
axis = np.array([0.0, 0.0, 1.0])


def scaled_drift(x, i):
    """Drift of x = m_z over (1-x^2), in units alpha*omega/(1+alpha^2)."""
    m = np.array([np.sqrt(1 - x * x), 0.0, x])
    torque = (-x * np.cross(m, axis)
              + alpha * i * np.cross(m, np.cross(m, axis)))
    cross_m = np.array([[0, -m[2], m[1]], [m[2], 0, -m[0]], [-m[1], m[0], 0]])
    dm = np.linalg.solve(np.eye(3) - alpha * cross_m, torque)
    return dm[2] * (1 + alpha ** 2) / (alpha * (1 - x * x))


read_factor = (1 - i_read) ** 2
barrier_ratio = 2 * quad(lambda x: scaled_drift(x, i_read), i_read, 1)[0]
assert abs(barrier_ratio - read_factor) < 1e-6


# Attempt frequency of a macrospin of fixed moment, from mean first passage
def passage_time(b):
    """Mean time from the well to the saddle, times exp(-b), scaled."""
    r = np.sqrt(b)
    return quad(lambda x: (np.exp(-b * x * x) * dawsn(r)
                           - np.exp(-b) * dawsn(r * x)) / (r * (1 - x * x)),
                0, 1)[0]


prefactor_ratio = passage_time(60.0) / passage_time(35.0)
# terms of relative order 1/barrier are left out of the power law
assert abs(prefactor_ratio / (35 / 60) ** 1.5 - 1) < 0.03
avg_pref = population_average(lambda b: (b / mu) ** 1.5 * np.exp(-b), mu, sd)
b_pref = -np.log(avg_pref)

# Changed conditions: both mean and deviation scale with the barrier energy
scale_hot = T_room / T_hot
cases = [("85 C, fixed barrier energies", scale_hot),
         ("85 C, barrier energies 10% lower", 0.9 * scale_hot),
         ("300 K, read current 10% of each bit's critical current", read_factor)]
results = []
for name, s in cases:
    b_case = equivalent_barrier(s * mu, s * sd)
    direct = population_average(lambda b: np.exp(-s * b), mu, sd)
    assert abs(-np.log(direct) - b_case) < 1e-6
    results.append((name, s * mu, s * sd, b_case, np.exp(b_eff - b_case)))
b_wide = equivalent_barrier(mu, 5.5)
assert abs(-np.log(population_average(boltzmann, mu, 5.5)) - b_wide) < 1e-6

# Device size and tunnelling scale
B_k, M_s, thick = 0.3, 1.0e6, 1.5e-9
volume = 2 * mu * kT / (B_k * M_s)
diameter = np.sqrt(4 * volume / (np.pi * thick))
mu_B = const.physical_constants["Bohr magneton"][0]
T_tunnel = 2 * mu_B * B_k / (2 * np.pi * const.k)
assert T_tunnel < 0.01 * T_room

print(f"Barrier mean, deviation: {mu:.1f}, {sd:.1f} kT; T = {T_room:.0f} K")
print(f"Attempt frequency: {f0:.1e} 1/s")
print(f"Mean barrier energy: {mu * kT / const.e:.3f} eV")
print(f"Anisotropy field {B_k:.1f} T, magnetization {M_s:.1e} A/m")
print(f"Layer thickness {thick * 1e9:.1f} nm, diameter {diameter * 1e9:.1f} nm")
print(f"Equivalent barrier, formula: {b_eff:.4f} kT")
print(f"Equivalent barrier, integration: {b_numeric:.4f} kT")
print(f"Average initial flip rate: {rate:.3e} 1/s per bit")
print(f"Rate at the mean barrier: {f0 * np.exp(-mu):.3e} 1/s per bit")
print(f"Average rate / rate at mean barrier: {np.exp(sd ** 2 / 2):.3e}")
print(f"Rate-weighted barrier mean, deviation: {w_mean:.3f}, "
      f"{np.sqrt(w_var):.3f} kT")
print(f"Fraction of bits below 35 kT: {ndtr(-5.0):.3e}")
print(f"Relative loss from cut at zero barrier: {ndtr(-(mu - sd**2) / sd):.2e}")
print(f"Screening below 40 kT: bits removed {ndtr(-4.0):.2e}, "
      f"rate factor {screen:.4f}")
print(f"  equivalent barrier after screening: {b_eff - np.log(screen):.2f} kT")
print(f"Short-time bound on relative shortfall: {loss_rate:.3f} per s")
for name, t in times:
    print(f"After {name}: initial law {rate * t:.3e}, mixed {error_mixed(t):.3e}")
    print(f"  identical {error_identical(t):.3e}, "
          f"mixed/initial law {error_mixed(t) / (rate * t):.4f}, "
          f"bound M {error_bound(t):.3e}")
print(f"Ten years: ln(2 f0 t) = {np.log(2 * f0 * ten_years):.2f}, identical/mixed "
      f"= {error_identical(ten_years) / error_mixed(ten_years):.2f}")
print(f"Initial law 10% too high at t = {t90:.3e} s")
print(f"Bits below 35 kT: 1 Mibit {mega * ndtr(-5.0):.2f}, "
      f"1 Gibit {giga * ndtr(-5.0):.0f}")
print(f"Median array/population rate: 1 Mibit {med_mega:.2f}, "
      f"1 Gibit {med_giga:.2f}")
print(f"  1 Mibit, all bits drawn, 100 arrays: {med_full:.2f}")
print(f"Population-average flips in 1 Gibit: {giga * rate:.2e} 1/s")
for name, m, s, b, up in results:
    print(f"{name}: mean {m:.2f}, dev {s:.2f} kT")
    print(f"  equivalent barrier {b:.2f} kT, rate factor {up:.3g}")
print(f"Attempt frequency ratio, 35 to 60 kT: integral {prefactor_ratio:.3f}, "
      f"power law {(35 / 60) ** 1.5:.3f}")
print(f"  equivalent barrier with it {b_pref:.2f} kT, "
      f"rate factor {avg_pref / avg:.3f}")
print(f"Deviation 5.5 kT: equivalent barrier {b_wide:.3f} kT, "
      f"rate factor {np.exp(b_eff - b_wide):.2f}")
print(f"Tunnelling crossover scale: {T_tunnel:.3f} K")
print("OK")
```

Printed output:

```
Barrier mean, deviation: 60.0, 5.0 kT; T = 300 K
Attempt frequency: 1.0e+09 1/s
Mean barrier energy: 1.551 eV
Anisotropy field 0.3 T, magnetization 1.0e+06 A/m
Layer thickness 1.5 nm, diameter 37.5 nm
Equivalent barrier, formula: 47.5000 kT
Equivalent barrier, integration: 47.5000 kT
Average initial flip rate: 2.350e-12 1/s per bit
Rate at the mean barrier: 8.757e-18 1/s per bit
Average rate / rate at mean barrier: 2.683e+05
Rate-weighted barrier mean, deviation: 35.000, 5.000 kT
Fraction of bits below 35 kT: 2.867e-07
Relative loss from cut at zero barrier: 1.28e-12
Screening below 40 kT: bits removed 3.17e-05, rate factor 0.1587
  equivalent barrier after screening: 49.34 kT
Short-time bound on relative shortfall: 0.169 per s
After 1 s: initial law 2.350e-12, mixed 2.340e-12
  identical 2.350e-12, mixed/initial law 0.9960, bound M 2.345e-12
After 1 h: initial law 8.459e-09, mixed 7.325e-09
  identical 8.459e-09, mixed/initial law 0.8660, bound M 7.575e-09
After 10 years: initial law 7.415e-04, mixed 1.073e-04
  identical 7.410e-04, mixed/initial law 0.1447, bound M 1.215e-04
Ten years: ln(2 f0 t) = 40.99, identical/mixed = 6.91
Initial law 10% too high at t = 1.086e+03 s
Bits below 35 kT: 1 Mibit 0.30, 1 Gibit 308
Median array/population rate: 1 Mibit 0.55, 1 Gibit 0.91
  1 Mibit, all bits drawn, 100 arrays: 0.56
Population-average flips in 1 Gibit: 2.52e-03 1/s
85 C, fixed barrier energies: mean 50.26, dev 4.19 kT
  equivalent barrier 41.49 kT, rate factor 408
85 C, barrier energies 10% lower: mean 45.23, dev 3.77 kT
  equivalent barrier 38.13 kT, rate factor 1.18e+04
300 K, read current 10% of each bit's critical current: mean 48.60, dev 4.05 kT
  equivalent barrier 40.40 kT, rate factor 1.21e+03
Attempt frequency ratio, 35 to 60 kT: integral 0.440, power law 0.446
  equivalent barrier with it 48.30 kT, rate factor 0.449
Deviation 5.5 kT: equivalent barrier 44.875 kT, rate factor 13.80
Tunnelling crossover scale: 0.064 K
OK
```
